\section*{Direct Coulomb energy of two electrons in a parabolic quantum dot}

\section{The problem}

A flat quantum dot holds two electrons of opposite spin. Each moves in the plane in the potential $V(r)=\tfrac12 m\omega^2r^2$, where $m$ is the effective mass, and both occupy the ground orbital
\begin{equation}
\varphi(\mathbf r)=\frac{1}{\sqrt{\pi}\,l}\,e^{-r^2/2l^2},
\qquad l=\sqrt{\frac{\hbar}{m\omega}} .
\label{orbital}
\end{equation}
The oscillator length is $l=5$ nm, and the surrounding medium is uniform with relative permittivity $\varepsilon_r=12.9$. What is the direct Coulomb energy $J$ of the pair?

Here $J$ means the expectation value of the repulsion when both electrons stay in $\varphi$. The layer has no thickness. Lengths are in nm and energies in meV, and the strength of the repulsion is collected in
\begin{equation}
C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}=111.625\ \text{meV nm},
\end{equation}
so that two electrons a distance $s$ apart repel with energy $C/s$.

\section{A tempting solution}

The repulsion depends on the separation alone, so one may look for a typical separation and insert it into $C/s$. The density of one electron is
\begin{equation}
n(r)=|\varphi|^2=\frac{1}{\pi l^2}e^{-r^2/l^2}.
\end{equation}
With $t=r^2/l^2$, hence $2r\,dr=l^2dt$, its mean square radius is
\begin{equation}
\langle r^2\rangle=\int_0^\infty r^2\,n(r)\,2\pi r\,dr
=l^2\int_0^\infty t\,e^{-t}\,dt=l^2 .
\end{equation}
For the separation $\mathbf s=\mathbf r_1-\mathbf r_2$,
\begin{equation}
\langle s^2\rangle=\langle r_1^2\rangle+\langle r_2^2\rangle
-2\langle\mathbf r_1\rangle\cdot\langle\mathbf r_2\rangle=2l^2 .
\end{equation}
The cross term factorizes because the electrons are independent in this state, and it vanishes because each density is centred on the origin. The typical separation is then $\sqrt2\,l=7.07$ nm, and the energy appears to be
\begin{equation}
J\overset{?}{=}\frac{C}{\sqrt2\,l}=\frac{111.625}{7.07}\ \text{meV}=15.8\ \text{meV}.
\label{wrong}
\end{equation}

\section{Where it fails}

The mean square separation is correct. The fault lies in the last step, which replaces the mean of $1/s$ by the inverse of a mean separation. The energy required is $J=C\langle 1/s\rangle$, and close pairs contribute to $\langle1/s\rangle$ far more than distant pairs take away.

The direction of the error follows without computing $J$. The Cauchy--Schwarz inequality, applied to $s^{1/2}$ and $s^{-1/2}$, gives
\begin{equation}
1=\big\langle s^{1/2}s^{-1/2}\big\rangle^2\le\langle s\rangle\,\langle 1/s\rangle .
\end{equation}
Since the variance of $s$ is not negative, $\langle s\rangle\le\sqrt{\langle s^2\rangle}$. Together,
\begin{equation}
\Big\langle\frac1s\Big\rangle\ \ge\ \frac1{\langle s\rangle}\ \ge\ \frac{1}{\sqrt{\langle s^2\rangle}} .
\label{jensen}
\end{equation}
Equality would require a separation that does not fluctuate. Here it does fluctuate, so 15.8 meV is a lower bound on $J$ and not its value. To find the value one needs the whole distribution of $s$.

\section{The right solution}

\subsection{The orbital}

First, \eqref{orbital} is indeed an eigenfunction. For a function of $r$ in two dimensions $\nabla^2\varphi=\varphi''+\varphi'/r$. With $\varphi'=-(r/l^2)\varphi$ and $\varphi''=(r^2/l^4-1/l^2)\varphi$,
\begin{equation}
-\frac{\hbar^2}{2m}\nabla^2\varphi
=\left(-\frac{\hbar^2r^2}{2ml^4}+\frac{\hbar^2}{ml^2}\right)\varphi .
\end{equation}
Because $l^4=\hbar^2/(m^2\omega^2)$, the first term is $-\tfrac12m\omega^2r^2\varphi$ and cancels the potential. What remains is the energy $\hbar^2/(ml^2)=\hbar\omega$. The orbital has no node, as befits the ground state.

\subsection{What is to be averaged}

The two-electron state is $\varphi(\mathbf r_1)\varphi(\mathbf r_2)$ times the antisymmetric spin singlet. The repulsion does not act on spin, so
\begin{equation}
J=C\iint\frac{n(r_1)\,n(r_2)}{|\mathbf r_1-\mathbf r_2|}\,d^2r_1\,d^2r_2 .
\label{definition}
\end{equation}
There is one pair, hence no factor $\tfrac12$, and no exchange term has to be added. The classical energy of the total density $2n$ would be $\tfrac12(2)(2)J=2J$. It contains a spurious repulsion of $J/2$ of each electron with itself. In Hartree--Fock theory the exchange energy $-J$ of this closed shell removes that surplus and leaves $J$.

\subsection{The distribution of the separation}

Introduce the centre $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ along with $\mathbf s$, so that $\mathbf r_{1,2}=\mathbf R\pm\mathbf s/2$. For each Cartesian component the Jacobian determinant is
\begin{equation}
\begin{vmatrix}1&\tfrac12\\[2pt]1&-\tfrac12\end{vmatrix}=-1 ,
\end{equation}
with absolute value one, so $d^2r_1\,d^2r_2=d^2R\,d^2s$. In the sum of squares the cross terms $\pm\mathbf R\cdot\mathbf s$ cancel:
\begin{equation}
r_1^2+r_2^2=2R^2+\tfrac12s^2 .
\label{squares}
\end{equation}
The probability density of $\mathbf s$ is therefore
\begin{align}
P(s)&=\frac{1}{\pi^2l^4}\,e^{-s^2/2l^2}\int e^{-2R^2/l^2}\,d^2R\\
&=\frac{1}{\pi^2l^4}\cdot\frac{\pi l^2}{2}\,e^{-s^2/2l^2}
=\frac{1}{2\pi l^2}\,e^{-s^2/2l^2}.
\end{align}
The separation is Gaussian with twice the variance of a single position, as it must be for the difference of two independent Gaussian variables.

\subsection{The integral}

The area element is $2\pi s\,ds$. Its factor $s$ cancels the singularity of the repulsion, so coincident electrons cause no divergence:
\begin{equation}
J=\int_0^\infty\frac Cs\,P(s)\,2\pi s\,ds
=\frac{C}{l^2}\int_0^\infty e^{-s^2/2l^2}\,ds .
\end{equation}
The substitution $s=\sqrt2\,l\,u$ and $\int_0^\infty e^{-u^2}du=\sqrt\pi/2$ give $l\sqrt{\pi/2}$ for the last integral. Hence
\begin{equation}
\boxed{\,J=\sqrt{\frac{\pi}{2}}\;\frac{e^2}{4\pi\varepsilon_0\varepsilon_r\,l}\,}
\label{result}
\end{equation}
and, with the numbers of the problem,
\begin{equation}
J=1.2533\times\frac{111.625}{5.0}\ \text{meV}
=1.2533\times22.325\ \text{meV}=27.98\ \text{meV}.
\end{equation}
The direct Coulomb energy is about 28 meV, or 1.03 millihartree. Numerical integration of \eqref{definition} over both positions, without passing to the separation, gives the factor 1.253314, equal to $\sqrt{\pi/2}$ in all digits shown.

The tempting value is too small by the factor $\sqrt{\pi/2}\,\sqrt2=\sqrt\pi\approx1.77$, whatever the size of the dot. The separation that would reproduce $J$ is $C/J=l\sqrt{2/\pi}=3.99$ nm, well below the root mean square separation of 7.07 nm.

The meaning of ``5 nm'' also matters. If it were the standard deviation $\sigma$ of the density along one axis, then $n\propto e^{-r^2/2\sigma^2}$, so $l=\sqrt2\,\sigma$, and the energy would fall to $27.98/\sqrt2=19.8$ meV.

\section{How good is the first-order value?}

\subsection{The two-electron equation}

The electrons need not remain in $\varphi$. They can lower their energy by spreading out and by avoiding each other. In the parabolic dot this can be followed without approximating the repulsion. From the definitions of $\mathbf R$ and $\mathbf s$, $\nabla_{1,2}=\tfrac12\nabla_R\pm\nabla_s$, so
\begin{equation}
\nabla_1^2+\nabla_2^2=\tfrac12\nabla_R^2+2\nabla_s^2 .
\end{equation}
With \eqref{squares} the Hamiltonian splits into two independent parts:
\begin{equation}
H=\Big[-\frac{\hbar^2}{4m}\nabla_R^2+m\omega^2R^2\Big]
+\Big[-\frac{\hbar^2}{m}\nabla_s^2+\frac{m\omega^2s^2}{4}+\frac Cs\Big].
\end{equation}
The first bracket is an oscillator of mass $2m$ and frequency $\omega$, with ground energy $\hbar\omega$. In the second, measure $s$ in units of $l$ and energy in units of $\hbar\omega$:
\begin{equation}
\Big[-\nabla_s^2+\frac{s^2}{4}+\frac{\lambda}{s}\Big]\psi=E\,\psi,
\qquad \lambda=\frac{C}{l\,\hbar\omega}=\frac{Cml}{\hbar^2}.
\label{relative}
\end{equation}
Without repulsion $E=1$ and the total is $2\hbar\omega$. The interaction therefore raises the energy by $(E-1)\hbar\omega$. The product $\varphi\varphi$ is a trial state with energy $2\hbar\omega+J$, so by the variational principle this rise cannot exceed $J$.

\subsection{A case solved in closed form}

Write $\psi=f(s)\,e^{-s^2/4}$. Differentiating the product gives
\begin{equation}
\nabla_s^2\psi=\Big[f''+\frac{f'}{s}-sf'+\Big(\frac{s^2}{4}-1\Big)f\Big]e^{-s^2/4},
\end{equation}
and \eqref{relative} becomes
\begin{equation}
-f''-\frac{f'}{s}+sf'+f+\frac{\lambda}{s}f=Ef .
\end{equation}
For $\lambda=1$ try $f=1+s$. The left side is
\begin{equation}
-\frac1s+s+(1+s)+\Big(\frac1s+1\Big)=2+2s=2f ,
\end{equation}
so $E=2$. As $f$ has no node, this is the ground state. The interaction raises the energy by exactly $\hbar\omega$, whereas the first-order value is $J=\sqrt{\pi/2}\,\lambda\,\hbar\omega=1.253\,\hbar\omega$. At this strength $J$ is 25\,\% above the true rise. The factor $1+s$ shows how the energy is lowered: it shifts weight from small separations to larger ones, through both spreading and mutual avoidance.

\subsection{The dot of the problem}

In the given medium the length $l$ alone fixes $J$, but the correction also needs the mass. For $m=0.067$ electron masses, a rough value for GaAs, $\hbar\omega=\hbar^2/(ml^2)=45.49$ meV and
\begin{equation}
\lambda=\frac{22.325}{45.49}=0.491 .
\end{equation}
Numerical solution of \eqref{relative} gives a total energy of 115.73 meV. The interaction contributes
\begin{equation}
115.73-2\times45.49=24.75\ \text{meV},
\end{equation}
which is 3.23 meV, or 11.5\,\% of $J$, below the first-order value. Measured against the true rise, as in the case $\lambda=1$ above, $J$ is 13\,\% too high here, compared with 25\,\% there. This difference contains both the spreading of the orbital and the correlation of the two positions; it has not been divided between them. The same numerical method gives $E=2.00000$ in the closed-form case $\lambda=1$.

At fixed mass and permittivity, $\lambda$ grows in proportion to $l$, because $J$ falls as $1/l$ while $\hbar\omega$ falls as $1/l^2$. The relative error of $J$, taken as an estimate of the interaction energy, thus shrinks for small dots and grows for large ones. The value $\lambda=1$ is reached at $l=5.0/0.491=10.2$ nm, where the closed-form solution applies.

\section{A layer of finite thickness}

Let the electrons be at heights that differ by $d$. Their distance is $\sqrt{s^2+d^2}$, and the in-plane average of the repulsion is
\begin{equation}
J(d)=\frac{C}{l^2}\int_0^\infty\frac{s\,e^{-s^2/2l^2}}{\sqrt{s^2+d^2}}\,ds .
\end{equation}
Put $u=\sqrt{s^2+d^2}$, so that $s\,ds=u\,du$ and $s^2=u^2-d^2$:
\begin{align}
J(d)&=\frac{C}{l^2}\,e^{d^2/2l^2}\int_d^\infty e^{-u^2/2l^2}\,du\\
&=\sqrt{\frac\pi2}\,\frac Cl\;e^{x^2}\operatorname{erfc}(x),
\qquad x=\frac{d}{\sqrt2\,l}.
\end{align}
For $d\ll l$, $e^{x^2}\operatorname{erfc}(x)\approx1-2x/\sqrt\pi$, which gives
\begin{equation}
J(d)\approx J-\frac{C\,d}{l^2}.
\end{equation}
The reduction is linear in $d$, not quadratic, because a vertical offset removes the strong repulsion of pairs with $s\lesssim d$. For $d\gg l$, $e^{x^2}\operatorname{erfc}(x)\approx1/(x\sqrt\pi)$ and $J(d)\approx C/d$, the energy of two point charges.

In a dot of height $h$ with hard walls, each electron has the vertical density $(2/h)\sin^2(\pi z/h)$ for $0<z<h$. Averaging $J(d)$ over two such densities with $h=4$ nm, at the same $l$, gives 24.79 meV. This is 11.4\,\% below the value for a layer without thickness. Hard walls understate the effect: for $m=0.067$ the hard-wall level lies 351 meV above the bottom of the well, not small against a barrier of a few hundred meV, so the electrons leak into the barrier. For a square well of the same width with barriers of 600 or 300 meV and $m=0.067$ throughout, the average falls to 23.1 or 22.2 meV, which is 17 or 21\,\% below the flat value.

\section{Beside a real dot}

The numbers lie in the regime of self-assembled InAs dots grown in GaAs, for which a height of 4 nm and a lateral confinement depth of 250 meV are rough typical values. The permittivity 12.9 is that of GaAs, although much of the charge sits in InAs. With a rough InAs value of 15 throughout the medium, $J$ becomes $27.98\times12.9/15=24.06$ meV, a fall of 14.0\,\%; this full replacement is a limiting case. A real lateral potential also levels off. For a Gaussian well 250 meV deep, with the parabola's curvature at its centre, the restoring force is weaker away from the centre, and $J$ computed from its ground orbital with $m=0.067$ is 26.77 meV, or 4.3\,\% lower. This figure depends on the mass: at the same $l$ and depth a lighter electron has a larger $\hbar\omega$ and sits higher in the well, and the fall becomes 7.5\,\% for $m=0.04$ and 14\,\% for $m=0.023$. Each change was made alone, with the other settings held fixed, and the percentages should not be added. All four effects, including correlation and height, lower the energy, so for such a dot 28 meV is better read as the upper side of an estimate. Strain, alloy profile, nonparabolic bands and image charges at the dot surface or at nearby gates are not included.

In a charging experiment the relevant quantity is the extra energy needed for the second electron compared with the first. In the parabolic model this is $E_2-2E_1$, where $E_N$ is the ground energy with $N$ electrons. It equals the full interaction energy of 24.75 meV, not $J$.

Temperature sets a further condition. The lowest triplet has one unit of angular momentum in the relative motion, since its spatial function must change sign when the electrons are exchanged. In the parabolic model, with the GaAs mass used above, it lies 34.39 meV above the singlet; at the same $l$ a lighter mass, as in InAs, would widen this gap and reduce the thermal population (for $m=0.04$ the gap is 64 meV and the ratio defined below is 0.5 at 300 K, so the ground state is then the more populated level). It comprises six states, from three spin states and two senses of rotation. For a dot that keeps its two electrons, the population of the triplet level relative to the singlet ground state is
\begin{equation}
\frac{p_{\rm t}}{p_{\rm s}}=6\,e^{-34.39\,\text{meV}/k_BT}.
\end{equation}
At 4 K, where $k_BT=0.345$ meV, the ratio is about $3\times10^{-43}$, and the pair is in its ground state for every practical purpose. At 300 K, where $k_BT=25.85$ meV, it is 1.6: the triplet level is more populated than the ground state, even though the gap exceeds $k_BT$, because it has six states. The value of $J$ for the doubly occupied ground orbital is unchanged, but at room temperature, with these parameters, it no longer describes the typical state of the pair. The numerical output below lists the values for $m=0.067$ and hard vertical walls.

\section*{Computed results}
\begin{verbatim}
INPUTS
oscillator length l = 5.0 nm
relative permittivity = 12.9
effective mass (rough) = 0.067 electron masses
dot height (rough) = 4.0 nm
lateral depth (rough) = 250 meV
InAs permittivity (rough) = 15
DIRECT COULOMB ENERGY
C = e^2/(4 pi eps0 eps_r) = 111.625 meV nm
C/l = 22.325 meV
sqrt(pi/2) = 1.253314
same factor from the double integral = 1.253314
same factor from the energy slope = 1.25333
J = 27.980 meV = 1.0283 mHa
effective distance C/J = 3.989 nm
J if 5 nm were the density sigma = 19.79 meV
RELAXATION AND CORRELATION
hbar omega = 45.49 meV
lambda = 0.4907; J/(hbar omega) = 0.6151
solver check, m=0, lambda=1: E_rel = 2.00000 hbar omega
solver check, m=1, lambda=sqrt(3): E_rel = 3.00000 hbar omega
exact singlet energy = 115.73 meV
exact interaction shift = 24.75 meV
shift minus J = -3.23 meV (-11.5 %)
OTHER NEGLECTED EFFECTS, EACH ALONE
J with finite height = 24.79 meV (-11.4 %)
J with finite lateral depth = 26.77 meV (-4.3 %)
one-electron level in that well = -206.6 meV
J with InAs permittivity = 24.06 meV (-14.0 %)
triplet minus singlet energy = 34.39 meV
T = 4 K: kT = 0.345 meV, triplet/singlet population = 2.82e-43
T = 300 K: kT = 25.852 meV, triplet/singlet population = 1.59e+00
\end{verbatim}
